# Closed-form electrostatics of an undoped gate-all-around nanowire with electrons only: verification in Python

```python
# RESULT UNDER TEST
# Undoped cylindrical wire (radius R), electrons only, wrapped by insulator and gate:
#   psi(r) = V + vt*ln( 8 beta / (delta R^2 (1 - beta r^2/R^2)^2) ),  0 < beta < 1
#   (VG - V)/vt = ln(8/(delta R^2)) + ln(lam) + ln(1+lam) + eta*lam, lam = beta/(1-beta)
# vt = kT/q; delta = q n_i/(eps_s vt); eta = 4 (eps_s/eps_ox) ln(1+t/R);
# V = electron quasi-Fermi potential; VG = gate voltage less work-function offset.
# Internal units: nm, V, eV; densities in nm^-3, line densities in nm^-1.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded, eigh_tridiagonal, eigh
from scipy.optimize import brentq
from scipy.special import expit, jn_zeros

R, T_INS = 5.0, 2.0
EPS_S, EPS_OX = 12.0, 4.0
TEMP = 300.0
NI = 1e10 * 1e-21
VT = sc.k * TEMP / sc.e
QE0 = sc.e / sc.epsilon_0 * 1e9                    # q/eps0 in V nm
KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e) in eV nm^2
ETA = 4 * EPS_S / EPS_OX * np.log(1 + T_INS / R)
# rough silicon-like masses, used only to size neglected effects
M_T, M_L = 0.19, 0.92
NC = 12 * np.sqrt(M_T**2 * M_L) * (VT / (4 * np.pi * KIN))**1.5


def log_scale(vt=VT, ni=NI):
    return np.log(8 * EPS_S * vt / (QE0 * ni * R**2))


def solve_lambda(vg, vt=VT, ni=NI):
    def gate_error(x):
        lam = np.exp(x)
        return log_scale(vt, ni) + x + np.log1p(lam) + ETA * lam - vg / vt
    return np.exp(brentq(gate_error, -80, 8, xtol=1e-13))


def closed_psi(r, lam):
    beta = lam / (1 + lam)
    return VT * (log_scale() + np.log(beta) - 2 * np.log(1 - beta * r**2 / R**2))


def line_density(lam, vt=VT):
    return 8 * np.pi * EPS_S * vt * lam / QE0


# ---------- finite-volume Poisson solver, insulator included ----------
def cell_volumes(h, m):
    vol = h * h * np.arange(m + 1)
    vol[0] = h * h / 8
    vol[m] = (R**2 - (R - h / 2)**2) / 2
    return vol


def solve_poisson(vg, density, per_nm=100, start=None):
    h = 1.0 / per_nm
    m, n = round(R * per_nm), round((R + T_INS) * per_nm)
    r = h * np.arange(n + 1)
    mid = r[:-1] + h / 2
    link = np.where(mid < R, EPS_S, EPS_OX) * mid / h
    vol = cell_volumes(h, m)
    phi = np.full(n + 1, float(vg)) if start is None else start.copy()
    phi[-1] = vg
    for _ in range(300):
        dens, slope = density(phi[:m + 1])
        flux = link * np.diff(phi)
        res = flux.copy()
        res[1:] -= flux[:-1]
        res[:m + 1] -= QE0 * dens * vol
        diag = -link.copy()
        diag[1:] -= link[:-1]
        diag[:m + 1] -= QE0 * slope * vol
        band = np.zeros((3, n))
        band[0, 1:] = link[:-1]
        band[1] = diag
        band[2, :-1] = link[:-1]
        step = solve_banded((1, 1), band, -res)
        phi[:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    return phi, 2 * np.pi * np.sum(density(phi[:m + 1])[0] * vol), m


def boltzmann(phi, v_fermi=0.0):
    dens = NI * np.exp((phi - v_fermi) / VT)
    return dens, dens / VT


DX = 0.2
X = np.arange(0, 8.1, DX)                          # x^2 = kinetic energy / kT
WX = np.full(X.size, DX)
WX[0] = DX / 2


def fermi_dirac(phi):
    occ = expit((phi / VT + np.log(NI / NC))[:, None] - X**2)
    weight = NC * 4 / np.sqrt(np.pi) * X**2 * WX
    return occ @ weight, (occ * (1 - occ)) @ weight / VT


# ---------- test: profile solves the differential equation ----------
rs, cs, ds = sp.symbols("r C delta", positive=True)
phis = sp.log(8 * cs / (ds * (1 - cs * rs**2)**2))
residual = sp.diff(rs * sp.diff(phis, rs), rs) / rs - ds * sp.exp(phis)
assert sp.simplify(residual) == 0

# ---------- test: outward integration, first integral, divergence radius ----------
def reach_high(r, y):
    return y[0] - 16


reach_high.terminal = True
r0 = 1e-4
ivp = solve_ivp(lambda r, y: [y[1], np.exp(y[0]) - y[1] / r], (r0, 3.0),
                [r0**2 / 4, r0 / 2], method="DOP853", rtol=1e-10, atol=1e-12,
                events=reach_high, dense_output=True)
for rad in (0.5, 1.5, 2.5):
    p, dp = ivp.sol(rad)
    assert abs((rad * dp + 2)**2 - 4 - 2 * rad**2 * np.exp(p)) < 1e-5
    assert abs(p + 2 * np.log(1 - rad**2 / 8)) < 1e-6
r_div = ivp.t_events[0][0]
assert abs(r_div / np.sqrt(8) - 1) < 3e-4          # stopped just before divergence

# ---------- test: gate condition against the grid solver ----------
gates = [0.2, 0.4, 0.6, 0.8, 1.0]
ceiling = VT * log_scale()
rows, err_psi, err_charge = [], 0.0, 0.0
for vg in gates:
    lam = solve_lambda(vg)
    phi, charge, m = solve_poisson(vg, boltzmann)
    r_grid = np.linspace(0, R, m + 1)
    err_psi = max(err_psi, np.max(np.abs(phi[:m + 1] - closed_psi(r_grid, lam))))
    err_charge = max(err_charge, abs(charge / line_density(lam) - 1))
    assert phi[0] < ceiling
    rows.append((vg, lam, closed_psi(0.0, lam), closed_psi(R, lam), line_density(lam)))
assert err_psi < 2e-5 and err_charge < 3e-4        # second-order grid error

phi_v, charge_v, m = solve_poisson(1.0, lambda p: boltzmann(p, 0.3))
lam_v = solve_lambda(0.7)
assert abs(charge_v / line_density(lam_v) - 1) < 3e-4
assert abs(phi_v[0] - 0.3 - closed_psi(0.0, lam_v)) < 2e-5

# capacitance per wire surface area, in units of the insulator capacitance
cap_ratio = {}
c_line = 2 * np.pi * EPS_OX / np.log(1 + T_INS / R) / QE0
for vg in (0.6, 1.0):
    lam = solve_lambda(vg)
    cap_ratio[vg] = ETA / (1 / lam + 1 / (1 + lam) + ETA)
    dq = solve_poisson(vg + 1e-3, boltzmann)[1] - solve_poisson(vg - 1e-3, boltzmann)[1]
    assert abs(dq / 2e-3 / c_line / cap_ratio[vg] - 1) < 1e-3

# weak inversion: whole cross-section filled uniformly, ideal swing
q_a = solve_poisson(0.20, boltzmann)[1]
q_b = solve_poisson(0.21, boltzmann)[1]
swing = 10.0 / np.log10(q_b / q_a)
assert abs(q_a / (np.pi * R**2 * NI * np.exp(0.20 / VT)) - 1) < 1e-4
assert abs(swing / (1e3 * VT * np.log(10)) - 1) < 1e-3


# ---------- neglected effects: confinement and degeneracy ----------
def radial_levels(edge, mass, ang, h):
    m = edge.size - 1
    idx = np.arange(0 if ang == 0 else 1, m)
    r, vol = idx * h, cell_volumes(h, m)[idx]
    upper, lower = r + h / 2, np.maximum(r - h / 2, 0)
    diag = KIN / mass * ((upper + lower) / (h * vol) + ang**2 / np.maximum(r, h)**2)
    off = -KIN / mass * upper[:-1] / (h * np.sqrt(vol[:-1] * vol[1:]))
    energy, vec = eigh_tridiagonal(diag + edge[idx], off)
    prob = np.zeros((energy.size, m + 1))
    prob[:, idx] = (vec**2 / (2 * np.pi * vol[:, None])).T
    return energy, prob


for ang in (0, 3):
    exact_level = KIN / M_T * (jn_zeros(ang, 1)[0] / R)**2
    assert abs(radial_levels(np.zeros(101), M_T, ang, 0.05)[0][0] / exact_level - 1) < 2e-3

# (number of valleys, cross-section mass, mass along the wire)
VALLEYS = [(2, M_T, M_L), (4, np.sqrt(M_T * M_L), M_T)]


def subband_prefactor(count, m_axis):
    return 2 * count / np.pi * np.sqrt(m_axis * VT / KIN)


# subband counting must recover the bulk density of states in a wide wire
line_integral = expit(-10 - X**2) @ WX * np.exp(10)
bulk = sum(mc * VT / (4 * np.pi * KIN) * subband_prefactor(g, mz) * line_integral
           for g, mc, mz in VALLEYS)
assert abs(bulk / NC - 1) < 1e-3


def quantum_solution(vg, per_nm=20):
    phi, _, m = solve_poisson(vg, fermi_dirac, per_nm)
    for _ in range(50):
        old = phi[:m + 1].copy()
        edge = VT * np.log(NC / NI) - old          # band edge minus Fermi energy
        energies, weights = [], []
        for count, m_cross, m_axis in VALLEYS:
            for ang in range(15):
                e, prob = radial_levels(edge, m_cross, ang, 1.0 / per_nm)
                factor = subband_prefactor(count, m_axis) * (1 if ang == 0 else 2)
                energies.append(e)
                weights.append(factor * prob)
        energies, weights = np.concatenate(energies), np.vstack(weights)
        lowest = energies.min()
        keep = energies < max(0.0, lowest) + 0.4
        e_keep, w_keep = energies[keep], weights[keep]

        def density(p):
            arg = (p - old)[None, :] / VT - e_keep[:, None] / VT
            occ = expit(arg[:, :, None] - X**2)
            return (np.sum(w_keep * (occ @ WX), axis=0),
                    np.sum(w_keep * ((occ * (1 - occ)) @ WX), axis=0) / VT)

        phi, charge, m = solve_poisson(vg, density, per_nm, start=phi)
        change = np.max(np.abs(phi[:m + 1] - old))
        if change < 1e-5:
            break
    assert change < 1e-4
    return charge, lowest - (VT * np.log(NC / NI) - phi[m]), phi[m]


compare = []
for vg in (0.4, 0.7, 1.0):
    q_closed = line_density(solve_lambda(vg))
    q_fd = solve_poisson(vg, fermi_dirac)[1]
    assert q_fd < q_closed
    q_quant, level_above_edge, psi_surface_q = quantum_solution(vg)
    compare.append((vg, q_closed, q_fd, q_quant))


# anisotropic mass: lowest level of a flat hard-wall disk by a polynomial Ritz basis
def disk_ground(mx, my):
    node, wt = np.polynomial.legendre.leggauss(24)
    rho, wr = (node + 1) / 2, wt / 2
    ang = 2 * np.pi * np.arange(48) / 48
    x, y = np.outer(rho, np.cos(ang)).ravel(), np.outer(rho, np.sin(ang)).ravel()
    w = np.repeat(wr * rho, 48) * 2 * np.pi / 48
    wall = 1 - x**2 - y**2
    f, fx, fy = [], [], []
    for i in range(5):
        for j in range(5 - i):
            p = x**(2 * i) * y**(2 * j)
            px = 2 * i * x**max(2 * i - 1, 0) * y**(2 * j)
            py = 2 * j * x**(2 * i) * y**max(2 * j - 1, 0)
            f.append(wall * p)
            fx.append(-2 * x * p + wall * px)
            fy.append(-2 * y * p + wall * py)
    f, fx, fy = map(np.array, (f, fx, fy))
    ham = KIN / R**2 * ((fx * w) @ fx.T / mx + (fy * w) @ fy.T / my)
    return eigh(ham, (f * w) @ f.T, eigvals_only=True)[0]


m_iso = np.sqrt(M_T * M_L)
level_iso, level_aniso = disk_ground(m_iso, m_iso), disk_ground(M_T, M_L)
assert abs(level_iso / (KIN / m_iso * (jn_zeros(0, 1)[0] / R)**2) - 1) < 1e-5

# tunnelling through the insulator at 1.0 V (last quantum solution), rough WKB size
BARRIER, M_INS = 3.1, 0.4
drop = 1.0 - psi_surface_q


def decay(r):
    height = BARRIER - level_above_edge - drop * np.log(r / R) / np.log(1 + T_INS / R)
    return np.sqrt(M_INS * height / KIN)


transmission = np.exp(-2 * quad(decay, R, R + T_INS)[0])
attempt = level_above_edge * sc.e / sc.h
leak = sc.e * compare[-1][3] / (2 * np.pi * R) * 1e14 * attempt * transmission

# hot operation, rough gap of 1.12 eV
HOT, GAP = 358.0, 1.12
vt_hot = sc.k * HOT / sc.e
ni_hot = NI * (HOT / TEMP)**1.5 * np.exp(-GAP / 2 * (1 / vt_hot - 1 / VT))
hot_ratio = line_density(solve_lambda(0.2, vt_hot, ni_hot), vt_hot) / rows[0][4]

# ---------- printed numbers ----------
lam1 = rows[-1][1]
beta1 = lam1 / (1 + lam1)
c_ox = EPS_OX * sc.epsilon_0 / (R * 1e-9 * np.log(1 + T_INS / R)) * 100
n_cap = 8 * EPS_S * VT / (QE0 * R**2) * 1e21
print(f"Inputs: R = {R} nm, t = {T_INS} nm, T = {TEMP} K, n_i = {NI*1e21:.1e} cm^-3")
print(f"Relative permittivities: wire {EPS_S}, insulator {EPS_OX}")
print(f"Thermal voltage = {VT*1e3:.3f} mV; delta*R^2 = {8*np.exp(-log_scale()):.4e}")
print(f"ln(8/(delta R^2)) = {log_scale():.4f}; eta = {ETA:.4f}")
print(f"Ceiling of centre potential = {ceiling:.4f} V")
print(f"Ceiling of centre density = {n_cap:.3e} cm^-3")
print(f"Insulator capacitance per wire surface = {c_ox:.3f} uF/cm2")
print("VG(V)  lambda      beta        psi(0)(V) psi(R)(V) N_L(1/nm)  Q(uC/cm2)")
for vg, lam, p0, pr, nl in rows:
    q_area = sc.e * nl / (2 * np.pi * R) * 1e14 * 1e6
    print(f"{vg:.1f}  {lam:.4e}  {lam/(1+lam):.4e}  {p0:.5f}  {pr:.5f}  {nl:.4e}  {q_area:.4e}")
print("Profile at VG = 1.0 V: r (nm), psi (V), n (cm^-3)")
for rad in (0.0, 2.5, 4.0, 5.0):
    psi = closed_psi(rad, lam1)
    print(f"  {rad:.1f}  {psi:.5f}  {NI*1e21*np.exp(psi/VT):.3e}")
print(f"Surface field in wire at 1.0 V = {4*VT*lam1/R*10:.3f} MV/cm")
print(f"Capacitance / insulator capacitance: 0.6 V {cap_ratio[0.6]:.4f}, 1.0 V {cap_ratio[1.0]:.4f}")
print(f"Swing from grid solver, 0.20-0.21 V = {swing:.3f} mV/decade")
print(f"Largest grid-closed difference: psi {err_psi*1e6:.2f} uV, charge {err_charge:.1e} (relative)")
print(f"Divergence radius, delta=1, phi(0)=0: reached {r_div:.5f}, formula {np.sqrt(8):.5f}")
print("NEGLECTED EFFECTS (rough silicon-like parameters)")
print(f"Masses: transverse {M_T}, longitudinal {M_L} m_e; band density N_c = {NC*1e21:.2e} cm^-3")
print("VG(V)  N_L closed, Fermi-Dirac, quantum (1/nm); ratios to closed")
for vg, qc, qf, qq in compare:
    print(f"{vg:.1f}  {qc:.4e}  {qf:.4e}  {qq:.4e}  {qf/qc:.3f}  {qq/qc:.3f}")
print(f"Flat-well lowest level: isotropic mass {level_iso*1e3:.1f} meV, anisotropic {level_aniso*1e3:.1f} meV")
print(f"Hole/electron ratio at 0.2 V = {np.exp(-2*rows[0][2]/VT):.1e}; 1% at psi = {VT*np.log(10):.4f} V")
field_ins = 4 * VT * lam1 / R * EPS_S / EPS_OX * 10
print(f"Largest closed-form insulator field at 1.0 V = {field_ins:.2f} MV/cm")
print(f"Tunnelling inputs: barrier {BARRIER} eV, mass {M_INS} m_e")
print(f"Transmission {transmission:.1e}, attempt rate {attempt:.1e} 1/s, leakage {leak:.1e} A/cm2")
print(f"Charge at 0.2 V, {HOT:.0f} K over 300 K (gap {GAP} eV) = {hot_ratio:.1f}")
print(f"Closed-form mean electrons in 20 nm of wire: 0.2 V {20*rows[0][4]:.1e}, 1.0 V {20*rows[-1][4]:.1f}")
print("PASS")
```

It prints:

```
Inputs: R = 5.0 nm, t = 2.0 nm, T = 300.0 K, n_i = 1.0e+10 cm^-3
Relative permittivities: wire 12.0, insulator 4.0
Thermal voltage = 25.852 mV; delta*R^2 = 1.4582e-08
ln(8/(delta R^2)) = 20.1229; eta = 4.0377
Ceiling of centre potential = 0.5202 V
Ceiling of centre density = 5.486e+18 cm^-3
Insulator capacitance per wire surface = 2.105 uF/cm2
VG(V)  lambda      beta        psi(0)(V) psi(R)(V) N_L(1/nm)  Q(uC/cm2)
0.2  4.1743e-06  4.1742e-06  0.20000  0.20000  1.7986e-06  9.1726e-07
0.4  9.1303e-03  9.0477e-03  0.39858  0.39905  3.9340e-03  2.0063e-03
0.6  7.1421e-01  4.1664e-01  0.49758  0.52545  3.0774e-01  1.5694e-01
0.8  2.1975e+00  6.8726e-01  0.51052  0.57062  9.4685e-01  4.8289e-01
1.0  3.8693e+00  7.9463e-01  0.51427  0.59612  1.6672e+00  8.5024e-01
Profile at VG = 1.0 V: r (nm), psi (V), n (cm^-3)
  0.0  0.51427  4.359e+18
  2.5  0.52573  6.789e+18
  4.0  0.55101  1.805e+19
  5.0  0.59612  1.034e+20
Surface field in wire at 1.0 V = 0.800 MV/cm
Capacitance / insulator capacitance: 0.6 V 0.6706, 1.0 V 0.8970
Swing from grid solver, 0.20-0.21 V = 59.528 mV/decade
Largest grid-closed difference: psi 2.55 uV, charge 6.6e-06 (relative)
Divergence radius, delta=1, phi(0)=0: reached 2.82795, formula 2.82843
NEGLECTED EFFECTS (rough silicon-like parameters)
Masses: transverse 0.19, longitudinal 0.92 m_e; band density N_c = 2.74e+19 cm^-3
VG(V)  N_L closed, Fermi-Dirac, quantum (1/nm); ratios to closed
0.4  3.9340e-03  3.9316e-03  1.4739e-03  0.999  0.375
0.7  6.1071e-01  5.9917e-01  4.2185e-01  0.981  0.691
1.0  1.6672e+00  1.6132e+00  1.2357e+00  0.968  0.741
Flat-well lowest level: isotropic mass 21.1 meV, anisotropic 27.5 meV
Hole/electron ratio at 0.2 V = 1.9e-07; 1% at psi = 0.0595 V
Largest closed-form insulator field at 1.0 V = 2.40 MV/cm
Tunnelling inputs: barrier 3.1 eV, mass 0.4 m_e
Transmission 3.9e-10, attempt rate 3.6e+13 1/s, leakage 9.0e-03 A/cm2
Charge at 0.2 V, 358 K over 300 K (gap 1.12 eV) = 12.4
Closed-form mean electrons in 20 nm of wire: 0.2 V 3.6e-05, 1.0 V 33.3
PASS
```
